# Green's Function Versus Two-Electron Resolvent in the Two-Site Hubbard Model

Two electrons on a two-site Hubbard model with site energy $\varepsilon=-0.6$ Ha, hopping $t=0.1$ Ha and repulsion $U=0.4$ Ha have the energy levels $-1.2828$, $-1.2000$ (three times), $-0.8000$ and $-0.7172$ Ha. The one-particle Green's function of the two-electron ground state has its poles at $-0.7828$, $-0.5828$, $-0.2172$ and $-0.0172$ Ha. No number appears in both lists; the closest pair is $0.0172$ Ha apart. If the Green's function were the resolvent $R_N(z)=(z-H_N)^{-1}$ of the Hamiltonian $H_N$ restricted to $N=2$ electrons, its poles would all be found in the first list.

## The model and its spectrum

Hartree atomic units are used, and time is called $s$ because $t$ is the hopping. With fermion operators obeying $\{c_{i\sigma},c^\dagger_{j\sigma'}\}=\delta_{ij}\delta_{\sigma\sigma'}$ and $n_{i\sigma}=c^\dagger_{i\sigma}c_{i\sigma}$,

$$H=\varepsilon\hat N-t\sum_\sigma\left(c^\dagger_{1\sigma}c_{2\sigma}+c^\dagger_{2\sigma}c_{1\sigma}\right)+U\sum_{i=1,2}n_{i\uparrow}n_{i\downarrow},\qquad t>0,\;U\ge0 .$$

Set $c_{1\sigma}=(b_\sigma+a_\sigma)/\sqrt2$ and $c_{2\sigma}=(b_\sigma-a_\sigma)/\sqrt2$. For each spin the cross terms cancel in the hopping,

$$c_1^\dagger c_2+c_2^\dagger c_1=\tfrac12\left[(b^\dagger+a^\dagger)(b-a)+(b^\dagger-a^\dagger)(b+a)\right]=b^\dagger b-a^\dagger a ,$$

so the bonding orbital $b$ has energy $\varepsilon-t$ and the antibonding orbital $a$ has $\varepsilon+t$. The same substitution gives $n_{1\sigma}=\tfrac12(N_\sigma+X_\sigma)$ and $n_{2\sigma}=\tfrac12(N_\sigma-X_\sigma)$, with $N_\sigma=b^\dagger_\sigma b_\sigma+a^\dagger_\sigma a_\sigma$ and $X_\sigma=b^\dagger_\sigma a_\sigma+a^\dagger_\sigma b_\sigma$. In the sum over sites the terms $N_\uparrow X_\downarrow$ and $X_\uparrow N_\downarrow$ cancel:

$$U\sum_i n_{i\uparrow}n_{i\downarrow}=\tfrac U2\left(N_\uparrow N_\downarrow+X_\uparrow X_\downarrow\right).$$

Since $[X_\sigma,b^\dagger_\sigma]=a^\dagger_\sigma$, $[X_\sigma,a^\dagger_\sigma]=b^\dagger_\sigma$, and $X_\sigma$ commutes with operators of the other spin, $X_\sigma$ swaps $b$ and $a$ without a sign when one electron of spin $\sigma$ is present. It gives zero when none is present, and also when two are, because $X\,b^\dagger a^\dagger|{\rm vac}\rangle=(a^\dagger a^\dagger+b^\dagger b^\dagger)|{\rm vac}\rangle=0$.

For $N=1$ one spin is empty, the interaction vanishes, and the energies are $\varepsilon\mp t=-0.7,\,-0.5$ Ha. For $N=3$ one spin fills both orbitals, so $X_\uparrow X_\downarrow=0$ and $N_\uparrow N_\downarrow=2$; the interaction is $U$, the filled spin contributes $2\varepsilon$, and the energies are $3\varepsilon+U\mp t=-1.5,\,-1.3$ Ha, the upper sign for the third electron in $b$.

For $N=2$ with parallel spins the interaction vanishes and the energy is $2\varepsilon$, once for each spin direction. With opposite spins write $|pq\rangle=p^\dagger_\uparrow q^\dagger_\downarrow|{\rm vac}\rangle$. Here $N_\uparrow N_\downarrow=1$, and $X_\uparrow X_\downarrow$ exchanges $|ba\rangle\leftrightarrow|ab\rangle$ and $|bb\rangle\leftrightarrow|aa\rangle$. The first pair has diagonal $2\varepsilon+U/2$ and coupling $U/2$, so $|ba\rangle-|ab\rangle$ has energy $2\varepsilon$ (the third triplet state) and $|ba\rangle+|ab\rangle$ has $2\varepsilon+U$. On $|bb\rangle,|aa\rangle$,

$$H=2\varepsilon+\tfrac U2+\begin{pmatrix}-2t&U/2\\U/2&2t\end{pmatrix}=2\varepsilon+\tfrac U2+\tfrac\Omega2\begin{pmatrix}-\cos2\theta&\sin2\theta\\ \sin2\theta&\cos2\theta\end{pmatrix},$$

with $\Omega=\sqrt{U^2+16t^2}$, $\cos2\theta=4t/\Omega$, $\sin2\theta=U/\Omega$. The last matrix is traceless and squares to one, so its eigenvalues are $\mp1$. Acting on $(\cos\theta,-\sin\theta)$ it gives $(-\cos(2\theta-\theta),\,\sin(2\theta-\theta))=-(\cos\theta,-\sin\theta)$. The ground state is therefore

$$|0\rangle=\cos\theta\,|bb\rangle-\sin\theta\,|aa\rangle,\qquad E_0=2\varepsilon+\tfrac{U-\Omega}{2},$$

non-degenerate because $\Omega>U$ puts it below the triplet. Define $w_+=\cos^2\theta=\tfrac12(1+4t/\Omega)$ and $w_-=\sin^2\theta=\tfrac12(1-4t/\Omega)$. For the example $\Omega=0.5657$ Ha, $4t/\Omega=0.7071$, $w_+=0.8536$, $w_-=0.1464$, and $E_0=-1.2+0.2-0.2828=-1.2828$ Ha; the upper root is $-1.2+0.2+0.2828=-0.7172$ Ha. The trace of the resolvent is the sum of $1/(z-E)$ over these six states, with residues $1,3,1,1$ at the four levels.

## The Green's function of the dimer

With $c(s)=e^{iHs}c\,e^{-iHs}$ and no chemical potential subtracted, the Green's function for ${\rm Im}\,z>0$ is the transform of the retarded function,

$$G_{ij}(z)=-i\int_0^\infty ds\,e^{izs}\,\langle0|\{c_i(s),c_j^\dagger\}|0\rangle .$$

A term $e^{-i\omega s}$ in the anticommutator contributes $-i\int_0^\infty e^{i(z-\omega)s}ds=-i\cdot\frac{-1}{i(z-\omega)}=\frac1{z-\omega}$, the upper limit vanishing because ${\rm Im}\,z>0$.

For spin up, the four operators acting on $|0\rangle$ each give a single eigenstate, since an empty orbital cannot be emptied nor a full one filled:

- $b_\uparrow|0\rangle=\cos\theta\;b^\dagger_\downarrow|{\rm vac}\rangle$, energy $\varepsilon-t$;
- $a_\uparrow|0\rangle=-\sin\theta\;a^\dagger_\downarrow|{\rm vac}\rangle$, energy $\varepsilon+t$;
- $b^\dagger_\uparrow|0\rangle=-\sin\theta\;b^\dagger_\uparrow a^\dagger_\uparrow a^\dagger_\downarrow|{\rm vac}\rangle$, energy $3\varepsilon+U+t$;
- $a^\dagger_\uparrow|0\rangle=\cos\theta\;a^\dagger_\uparrow b^\dagger_\uparrow b^\dagger_\downarrow|{\rm vac}\rangle$, energy $3\varepsilon+U-t$.

If $b^\dagger|0\rangle$ has energy $E$, then $\langle0|e^{iHs}b\,e^{-iHs}b^\dagger|0\rangle=e^{-i(E-E_0)s}\,\|b^\dagger|0\rangle\|^2$. If $b|0\rangle$ has energy $E'$, then $\langle0|b^\dagger e^{iHs}b\,e^{-iHs}|0\rangle=e^{-i(E_0-E')s}\,\|b|0\rangle\|^2$. With $\bar\varepsilon=\varepsilon+U/2$ we have $E_0=\varepsilon+\bar\varepsilon-\Omega/2$, so $E_0-(\varepsilon\mp t)=\bar\varepsilon\pm t-\Omega/2$ and $(3\varepsilon+U\pm t)-E_0=\bar\varepsilon\pm t+\Omega/2$. Hence

$$G_b=\frac{w_+}{z-\bar\varepsilon-t+\Omega/2}+\frac{w_-}{z-\bar\varepsilon-t-\Omega/2},\qquad G_a=\frac{w_-}{z-\bar\varepsilon+t+\Omega/2}+\frac{w_+}{z-\bar\varepsilon+t-\Omega/2},$$

the first term of each being removal and the second addition. The mixed elements $G_{ab}$, $G_{ba}$ vanish because the four states above are mutually orthogonal, and elements between opposite spins vanish because the states reached differ in $N_\uparrow$. Substituting $c_{1,2}=(b\pm a)/\sqrt2$ gives $G_{11}=\tfrac12(G_b+G_a)$ and $G_{12}=\tfrac12(G_b-G_a)$.

In numbers, the removal poles are $-1.2828+0.5=-0.7828$ Ha ($a$) and $-1.2828+0.7=-0.5828$ Ha ($b$), and the addition poles are $-1.5+1.2828=-0.2172$ Ha ($a$) and $-1.3+1.2828=-0.0172$ Ha ($b$). In $G_{11}$ their weights are $w_-/2,\,w_+/2,\,w_+/2,\,w_-/2=0.0732,\,0.4268,\,0.4268,\,0.0732$. The ionization energy is $0.5828$ Ha ($15.86$ eV), the electron affinity $0.2172$ Ha ($5.91$ eV), and their difference is $\Omega-2t=0.3657$ Ha ($9.95$ eV). The negative addition poles mean that the three-electron levels lie below $E_0$ on this zero of $\varepsilon$; $|0\rangle$ is still an eigenstate, because $H$ does not change $N$.

The values differ as well as the poles. At $z=\bar\varepsilon+i\eta=-0.4+0.05i$ Ha the poles of $G_{11}$ lie in pairs at $\bar\varepsilon\pm x$ with equal weight $w$, for $x=\Omega/2\pm t$, and each pair gives $w\left[\frac1{i\eta-x}+\frac1{i\eta+x}\right]=-\frac{2i\eta w}{x^2+\eta^2}$, which is purely imaginary. Thus

$$G_{11}=-0.1\,i\left[\frac{0.0732}{(0.2828+0.1)^2+0.05^2}+\frac{0.4268}{(0.2828-0.1)^2+0.05^2}\right]=-1.237\,i\ {\rm Ha}^{-1},$$

while $\langle0|R_2(z)|0\rangle=1/(z-E_0)=1/(-0.4+1.2828+0.05i)=(1.129-0.064\,i)\ {\rm Ha}^{-1}$.

## Three changes that separate the two objects

Adding a constant, $H\to H+C$, multiplies $e^{iHs}$ and $e^{-iHs}$ by opposite phases, so $c(s)$, $|0\rangle$ and $G$ are unchanged, whereas every eigenvalue moves by $C$. For $C=0.25$ Ha the poles of $R_2$ go to $-1.0328,\,-0.9500,\,-0.5500,\,-0.4672$ Ha and those of $G$ stay.

Shifting the site energy, $\varepsilon\to\varepsilon+\delta$, adds $N\delta$ to every $N$-electron energy. The poles of $R_2$ move by $2\delta$, and those of $G$, being differences between neighbouring $N$, by $\delta$. For $\delta=0.05$ Ha, $E_0$ goes to $-1.1828$ Ha and the highest removal pole to $-0.5328$ Ha.

Adding an identical uncoupled dimer gives $H=H_A+H_B$ with four electrons. The lowest energies for the partitions are $2E_0=4\varepsilon+U-\Omega$ for $(2,2)$, $(\varepsilon-t)+(3\varepsilon+U-t)=4\varepsilon+U-2t$ for $(1,3)$, and $4\varepsilon+2U$ for $(0,4)$, where $N_\uparrow N_\downarrow=4$. As $\Omega\ge4t$, the first is lowest, and the lowest pole of $R_4$ is $2E_0=-2.5657$ Ha from the unrounded $E_0$. Each term of $H_B$ contains an even number of $B$ operators and so commutes with $c_A$; then $c_A(s)$ evolves under $H_A$ alone, and in the product ground state $G$ on dimer $A$ is unchanged.

Coincidences can occur. At $\varepsilon=0$, $U=3t$ one has $\Omega=5t$ and $\bar\varepsilon=1.5t$; with $t=0.1$ Ha the poles of $G$ are $-0.2,\,0,\,0.3,\,0.5$ Ha and those of $R_2$ are $-0.1,\,0,\,0.3,\,0.4$ Ha, two being shared. Moving to $\varepsilon=-0.05$ Ha gives $-0.25,\,-0.05,\,0.25,\,0.45$ against $-0.2,\,-0.1,\,0.2,\,0.3$ Ha, with none shared. Because the two sets move at different rates with $\varepsilon$, any chosen pair can be made to meet at one value of $\varepsilon$ and separates at every other.

## The general statement

Let $H$ act on the Fock space of finitely many spin orbitals, with $[H,\hat N]=0$, and let $|0\rangle$ be the non-degenerate lowest state with $N$ particles. Let $|m,N\pm1\rangle$ be orthonormal eigenstates with energies $E_m^{N\pm1}$. Then (the Lehmann representation)

$$G_{ij}(z)=\sum_m\frac{\langle0|c_i|m,N{+}1\rangle\langle m,N{+}1|c_j^\dagger|0\rangle}{z-(E_m^{N+1}-E_0)}+\sum_m\frac{\langle0|c_j^\dagger|m,N{-}1\rangle\langle m,N{-}1|c_i|0\rangle}{z-(E_0-E_m^{N-1})} .$$

The residues of $G_{ii}$ are non-negative and sum to one, and $G_{ii}$ has a pole at such an energy difference exactly when $c_i^\dagger|0\rangle$ or $c_i|0\rangle$ overlaps the corresponding level.

*Proof.* The anticommutation rules give $[c_k^\dagger c_k,c_j^\dagger]=c_k^\dagger\{c_k,c_j^\dagger\}-\{c_k^\dagger,c_j^\dagger\}c_k=\delta_{kj}c_k^\dagger$, so $[\hat N,c_j^\dagger]=c_j^\dagger$, and the adjoint is $[\hat N,c_i]=-c_i$. Therefore $\hat Nc_j^\dagger|0\rangle=(N+1)c_j^\dagger|0\rangle$ and $\hat Nc_i|0\rangle=(N-1)c_i|0\rangle$. Since $H$ commutes with $\hat N$, the states $|m,N\pm1\rangle$ are complete in those sectors. Using $e^{-iHs}|0\rangle=e^{-iE_0s}|0\rangle$ and its adjoint,

$$\langle0|c_i(s)c_j^\dagger|0\rangle=e^{iE_0s}\langle0|c_ie^{-iHs}c_j^\dagger|0\rangle=\sum_m e^{-i(E_m^{N+1}-E_0)s}\langle0|c_i|m\rangle\langle m|c_j^\dagger|0\rangle,$$

$$\langle0|c_j^\dagger c_i(s)|0\rangle=\langle0|c_j^\dagger e^{iHs}c_i|0\rangle e^{-iE_0s}=\sum_m e^{-i(E_0-E_m^{N-1})s}\langle0|c_j^\dagger|m\rangle\langle m|c_i|0\rangle .$$

The sums are finite, so the transform is taken term by term with $e^{-i\omega s}\to1/(z-\omega)$. For $i=j$ the numerators are $|\langle m|c_i^\dagger|0\rangle|^2$ and $|\langle m|c_i|0\rangle|^2$. They cannot cancel, even when several terms share a frequency, and by completeness they sum to $\langle0|c_ic_i^\dagger+c_i^\dagger c_i|0\rangle=1$. ∎

So $G_{ii}$ always has a pole, and that pole is fixed under $H\to H+C$, while every pole of $R_N=\sum_n|n,N\rangle\langle n,N|/(z-E_n^N)$ moves. Hence $G_{ii}(z)$ cannot equal a matrix element of $R_N(z)$ for all such Hamiltonians. Measuring from $E_0$ does not help: under $H\to H+\delta\hat N$ the poles $E_n^N-E_0$ of $R_N(z+E_0)$ stay fixed while those of $G$ move by $\delta$.

The conditions matter as follows. Replacing $H$ by $H-\mu\hat N$ is the shift $\delta=-\mu$ and moves all poles of $G$ by $-\mu$ (those of $R_N$ by $-N\mu$). Besides $[H,\hat N]=0$ and the finite orbital space, the proof uses only that $|0\rangle$ is an eigenstate of $H$ and $\hat N$, not that it is the lowest one; a degenerate ground level requires a choice of state or an average, and a thermal average sums the formula over eigenstates $n$, with $|0\rangle\to|n\rangle$ and $E_0\to E_n$, each term multiplied by the Boltzmann probability of $n$. Where the $N\pm1$ spectrum is continuous the sums become integrals and give branch cuts, while discrete levels outside the continuum remain isolated poles. If $H$ does not conserve $\hat N$, as in mean-field pairing models, the poles remain energy differences but lose the labels $N\pm1$.

## Which resolvents do appear

Since $\sum_m|m\rangle\langle m|/(z+E_0-E_m)=(z+E_0-H)^{-1}$ on the $N+1$ sector, and likewise for $N-1$,

$$G_{ij}(z)=\langle0|c_i\,(z+E_0-H_{N+1})^{-1}c_j^\dagger|0\rangle+\langle0|c_j^\dagger\,(z-E_0+H_{N-1})^{-1}c_i|0\rangle .$$

These are resolvents of the neighbouring sectors, measured from $E_0$, the second with the sign of $H$ reversed.

In two cases $G$ is the resolvent of the one-particle matrix $h$, which for the dimer has $\varepsilon$ on the diagonal and $-t$ off it. If $|0\rangle$ is the vacuum with $E_0=0$, then $c_i|0\rangle=0$, and a two-body interaction vanishes on one particle, so $H_1=h$ and $G=(z-h)^{-1}$. If $H=\sum_{kl}h_{kl}c_k^\dagger c_l$, then $[c_i,c_k^\dagger c_l]=\delta_{ik}c_l$ gives $i\,dc_i/ds=[c_i,H]=\sum_lh_{il}c_l$, so $c_i(s)=\sum_l(e^{-ihs})_{il}c_l$ and $\{c_i(s),c_j^\dagger\}=(e^{-ihs})_{ij}$. Transforming in the eigenbasis of $h$ gives $G=(z-h)^{-1}$ for any $N$. For such a non-interacting $H$ this is $R_1$ whatever the filling; for $N\neq1$ it is in general not $R_N$. The dimer at $U=0$ has $w_+=1$, $w_-=0$, $\Omega=4t$, so the poles of $G$ are $\varepsilon\mp t=-0.7,\,-0.5$ Ha, while $R_2$ has $2\varepsilon-2t,\,2\varepsilon,\,2\varepsilon+2t=-1.4,\,-1.2,\,-1.0$ Ha.

For $U>0$ the four poles exceed what a fixed $2\times2$ matrix can supply. Put $x=z-\bar\varepsilon$ and bring $G_b$ over a common denominator. The numerator is $(w_++w_-)(x-t)-\tfrac\Omega2(w_+-w_-)=x-t-2t=x-3t$. The denominator is $(x-t)^2-\Omega^2/4=x^2-2xt-3t^2-U^2/4=(x-3t)(x+t)-U^2/4$. Therefore

$$\frac1{G_b}=z-(\varepsilon-t)-\Sigma_b(z),\qquad\Sigma_b=\frac U2+\frac{U^2/4}{z-\bar\varepsilon-3t}.$$

The replacement $t\to-t$ keeps $\Omega$, exchanges $w_\pm$ and turns $G_b$ into $G_a$, so $\Sigma_a$ has its pole at $\bar\varepsilon-3t$. In the example the static part is $0.2$ Ha, the residue $0.04$ Ha$^2$, and the poles lie at $-0.1$ Ha ($b$) and $-0.7$ Ha ($a$). In the limit $t\to0^+$ at fixed $U>0$, $\Omega\to U$ and $w_\pm\to\tfrac12$, so $G_{11}\to\tfrac12(z-\varepsilon)^{-1}+\tfrac12(z-\varepsilon-U)^{-1}$: removal from a singly occupied site, or addition to it at the extra cost $U$. At $t=0$ itself the singlet is degenerate with the triplet, so the limit is taken from $t>0$.

The excited $N$-electron levels are reached by operators that conserve $N$. The charge imbalance $D=n_1-n_2=X_\uparrow+X_\downarrow$, summed over spin, sends both $|bb\rangle$ and $|aa\rangle$ to $|ab\rangle+|ba\rangle$, so $D|0\rangle=(\cos\theta-\sin\theta)(|ab\rangle+|ba\rangle)$, an eigenstate of energy $2\varepsilon+U$ with squared norm $2(1-\sin2\theta)$. Hence $\langle0|D(s)D|0\rangle=2(1-U/\Omega)\,e^{-i(U+\Omega)s/2}$, with weight $2(1-0.7071)=0.5858$ and frequency $-0.8+1.2828=0.4828$ Ha. Here too the frequency is a difference from $E_0$ and not a total energy.
